# Overlayer thickness from the ratio of two photoemission lines: test program

```python
# RESULT UNDER TEST: d = L cos(a) ln(1 + R/R0) for a uniform film on a substrate.
# d: film thickness; L: attenuation length of BOTH lines inside the film;
# a: emission angle from the surface normal; R: film/substrate line intensity;
# R0: the same ratio for a very thick film and a bare substrate.
# Lengths are in nm. Material inputs are rough typical values for SiO2 on Si.
import numpy as np
from scipy import constants

L = 3.5
R0 = 0.9
R = 1.0
angle = 35.0
cosine = np.cos(np.radians(angle))


def thickness(normalised_ratio, length=L, degrees=angle):
    return length * np.cos(np.radians(degrees)) * np.log1p(normalised_ratio)


def line_signal(layers, degrees, step=0.002):
    """Sum emission slab by slab; layers = (thickness, attenuation length, emitters).

    Loss in each slab follows the midpoint rule for dI/ds = -I/length.
    """
    transmission, total = 1.0, 0.0
    for depth, length, emitters in layers:
        count = max(1, int(round(depth / step)))
        path = depth / count / np.cos(np.radians(degrees))
        factor = (1 - path / (2 * length)) / (1 + path / (2 * length))
        beam = transmission * factor ** np.arange(count + 1)
        total += emitters * path * np.sum(beam[:-1] + beam[1:]) / 2
        transmission = beam[-1]
    return total


def normalised_slab_ratio(d, degrees, film_length=L, substrate_length=L, cap=0.0):
    """R/R0 from slab sums; the substrate has its own attenuation length."""
    thick, inside_substrate, n_film, n_substrate = 120.0, 2.6, 0.7, 1.9
    film = line_signal([(cap, 3.0, 0), (d, film_length, n_film)], degrees)
    substrate = line_signal([(cap, 3.0, 0), (d, substrate_length, 0),
                             (thick, inside_substrate, n_substrate)], degrees)
    film_bulk = line_signal([(thick, film_length, n_film)], degrees)
    substrate_bulk = line_signal([(thick, inside_substrate, n_substrate)], degrees)
    return (film / substrate) / (film_bulk / substrate_bulk)


# Main formula against slab sums, with and without a capping layer.
for test_d in (0.5, 2.0, 6.0):
    for test_angle in (0.0, 35.0, 60.0):
        for cap in (0.0, 0.4):
            ratio = normalised_slab_ratio(test_d, test_angle, cap=cap)
            assert abs(thickness(ratio, degrees=test_angle) - test_d) < 1e-5

d = thickness(R / R0)
u = d / (L * cosine)
assert abs(R0 * normalised_slab_ratio(d, angle) - R) < 1e-5

# Thin-film limit and the depth that supplies 95% of a bulk signal.
thin = 0.01
assert abs(L * cosine * normalised_slab_ratio(thin, angle) / thin - 1) < 0.003
depth95 = L * cosine * np.log(20)
share = (line_signal([(depth95, L, 1)], angle)
         / line_signal([(120.0, L, 1)], angle))
assert abs(share - 0.95) < 1e-5

# Sensitivity to R and R0, against finite changes.
sensitivity = L * cosine * (1 - np.exp(-u))
small = 1e-4
change_R = (thickness(R * (1 + small) / R0) - thickness(R * (1 - small) / R0))
change_R0 = (thickness(R / (R0 * (1 + small))) - thickness(R / (R0 * (1 - small))))
assert abs(change_R / (2 * small) - sensitivity) < 1e-5
assert abs(change_R0 / (2 * small) + sensitivity) < 1e-5

# Unequal attenuation lengths: first-order law against slab sums.
eta = 0.01
shift = thickness(normalised_slab_ratio(d, angle, film_length=L * (1 - eta))) - d
assert abs(shift / (d * eta * np.exp(-u)) - 1) < 0.03

# Rough line energies in eV and a rough power law for the attenuation length.
photon, bind_si, bind_oxide, bind_o1s, power = 1486.6, 99.3, 103.5, 532.5, 0.75
energy_si, energy_oxide, energy_o1s = (
    photon - bind_si, photon - bind_oxide, photon - bind_o1s)
length_oxide = L * (energy_oxide / energy_si) ** power
length_o1s = L * (energy_o1s / energy_si) ** power
shift_oxide = thickness(normalised_slab_ratio(d, angle, length_oxide)) - d
shift_o1s = thickness(normalised_slab_ratio(d, angle, length_o1s)) - d

# Thickness spread: direct average over a Gaussian distribution.
sigma = 0.3
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()
escape = np.sum(weights * np.exp(-(d + sigma * nodes) / (L * cosine)))
shift_spread = thickness((1 - escape) / escape) - d
assert abs(shift_spread + sigma**2 / (2 * L * cosine)) < 1e-8

# Islands: half of the area carries twice the thickness.
escape = 0.5 + 0.5 * np.exp(-2 * d / (L * cosine))
island_d = thickness((1 - escape) / escape)
assert island_d < d

# Finite acceptance: average over directions in a cone about the emission axis.
half_cone = 10.0
x, w = np.polynomial.legendre.leggauss(24)
cone_min = np.cos(np.radians(half_cone))
cos_beta = (1 + cone_min) / 2 + (1 - cone_min) / 2 * x
phi = np.arange(64) * 2 * np.pi / 64
direction = (cosine * cos_beta[:, None]
             + np.sin(np.radians(angle)) * np.sqrt(1 - cos_beta[:, None]**2)
             * np.cos(phi))
escape = np.sum(w[:, None] * np.exp(-d / (L * direction))) / (w.sum() * 64)
shift_cone = thickness((1 - escape) / escape) - d

# Diffraction changes the substrate line; an interface layer is in neither peak.
modulation = 0.10
shift_weak = thickness(R / (1 - modulation) / R0) - d
shift_strong = thickness(R / (1 + modulation) / R0) - d
interface = 0.2
film = line_signal([(d, L, 1)], angle)
below = line_signal([(d, L, 0), (interface, L, 0), (120.0, L, 1)], angle)
shift_interface = thickness(film / below) - d

# Reversed random flights. By reciprocity, weighted collisions at a depth measure
# how strongly isotropic emission at that depth reaches the analyser.
rng = np.random.default_rng(12345)


def random_flight_ratio(degrees, inelastic, transport=None, number=1000000):
    if transport is None:
        free_path, survival, rounds = inelastic, 0.0, 1
    else:
        free_path = 1 / (1 / inelastic + 1 / transport)
        survival, rounds = inelastic / (inelastic + transport), 10
    depth = np.zeros(number)
    mu = np.full(number, np.cos(np.radians(degrees)))
    weight, film_score, substrate_score = 1.0, 0.0, 0.0
    for _ in range(rounds):
        depth = depth + mu * rng.exponential(free_path, len(depth))
        depth = depth[depth > 0]
        in_film = np.count_nonzero(depth < d)
        film_score += weight * in_film
        substrate_score += weight * (len(depth) - in_film)
        weight *= survival
        mu = rng.uniform(-1, 1, len(depth))
    return film_score / substrate_score


# Without elastic scattering the simulation must return the thickness.
# Statistical error is about 0.003 nm; the tolerance is about five times that.
flight_d = thickness(random_flight_ratio(angle, L))
assert abs(flight_d - d) < 0.015

transport_length = 20.0
flight_angles = (0.0, 35.0, 60.0, 75.0)
elastic_d, effective_L = [], []
for test_angle in flight_angles:
    ratio = random_flight_ratio(test_angle, L, transport_length)
    apparent = thickness(ratio, degrees=test_angle)
    elastic_d.append(apparent)
    effective_L.append(L * d / apparent)
assert elastic_d[1] - d > 0.05
assert effective_L[3] > effective_L[0] + 0.03

print("INPUTS (rough typical values, SiO2 on Si)")
print(f"attenuation length L = {L:.1f} nm")
print(f"bulk intensity ratio R0 = {R0:.2f} (no unit)")
print(f"measured intensity ratio R = {R:.2f} (no unit)")
print(f"emission angle a = {angle:.0f} degrees; cos(a) = {cosine:.4f}")
print("RESULT")
print(f"L cos(a) = {L * cosine:.3f} nm")
print(f"R/R0 = {R / R0:.4f}; ln(1+R/R0) = {u:.4f} (no unit)")
print(f"thickness d = {d:.2f} nm")
print(f"thickness d = {d * constants.nano / constants.angstrom:.1f} angstrom")
print(f"substrate signal left, exp(-u) = {np.exp(-u):.3f} (no unit)")
print(f"thin-film estimate L cos(a) R/R0 = {L * cosine * R / R0:.2f} nm")
print(f"depth giving 95% of bulk signal = {depth95:.1f} nm")
print(f"random flights, no elastic scattering: d = {flight_d:.2f} nm")
for test_angle in (0.0, 35.0, 60.0):
    predicted = R0 * normalised_slab_ratio(d, test_angle)
    print(f"slab-sum R at {test_angle:.0f} degrees = {predicted:.3f} (no unit)")
print("SHIFTS OF THE INFERRED THICKNESS")
print(f"per 1% rise of R: {0.01 * sensitivity:+.4f} nm")
print(f"per 1% rise of R0: {-0.01 * sensitivity:+.4f} nm")
print(f"L raised by 10%: {thickness(R / R0, 1.1 * L) - d:+.2f} nm")
print(f"substrate line {100 * modulation:.0f}% weaker: {shift_weak:+.2f} nm")
print(f"substrate line {100 * modulation:.0f}% stronger: {shift_strong:+.2f} nm")
print(f"rough energy exponent for L = {power:.2f} (no unit)")
print(f"kinetic energy, elemental Si 2p = {energy_si:.0f} eV")
print(f"kinetic energy, oxide Si 2p = {energy_oxide:.0f} eV")
print(f"kinetic energy, O 1s = {energy_o1s:.0f} eV")
print(f"L difference, oxide Si 2p: {100 * (1 - length_oxide / L):.2f} %")
print(f"thickness shift, oxide Si 2p: {shift_oxide:+.4f} nm")
print(f"L of O 1s line in oxide = {length_o1s:.2f} nm")
print(f"thickness shift, O 1s as film line: {shift_o1s:+.2f} nm")
print(f"acceptance half-angle {half_cone:.0f} degrees: {shift_cone:+.3f} nm")
print(f"uncounted interface of {interface:.1f} nm: {shift_interface:+.2f} nm")
print(f"thickness spread sigma {sigma:.1f} nm: {shift_spread:+.3f} nm")
print(f"islands, half area at {2 * d:.2f} nm: inferred {island_d:.2f} nm")
print("ELASTIC SCATTERING (isotropic model, inelastic length = L)")
print(f"rough transport length = {transport_length:.0f} nm")
for test_angle, apparent, effective in zip(flight_angles, elastic_d, effective_L):
    print(f"{test_angle:.0f} degrees: inferred d = {apparent:.2f} nm, "
          f"effective L = {effective:.2f} nm")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough typical values, SiO2 on Si)
attenuation length L = 3.5 nm
bulk intensity ratio R0 = 0.90 (no unit)
measured intensity ratio R = 1.00 (no unit)
emission angle a = 35 degrees; cos(a) = 0.8192
RESULT
L cos(a) = 2.867 nm
R/R0 = 1.1111; ln(1+R/R0) = 0.7472 (no unit)
thickness d = 2.14 nm
thickness d = 21.4 angstrom
substrate signal left, exp(-u) = 0.474 (no unit)
thin-film estimate L cos(a) R/R0 = 3.19 nm
depth giving 95% of bulk signal = 8.6 nm
random flights, no elastic scattering: d = 2.14 nm
slab-sum R at 0 degrees = 0.760 (no unit)
slab-sum R at 35 degrees = 1.000 (no unit)
slab-sum R at 60 degrees = 2.161 (no unit)
SHIFTS OF THE INFERRED THICKNESS
per 1% rise of R: +0.0151 nm
per 1% rise of R0: -0.0151 nm
L raised by 10%: +0.21 nm
substrate line 10% weaker: +0.16 nm
substrate line 10% stronger: -0.14 nm
rough energy exponent for L = 0.75 (no unit)
kinetic energy, elemental Si 2p = 1387 eV
kinetic energy, oxide Si 2p = 1383 eV
kinetic energy, O 1s = 954 eV
L difference, oxide Si 2p: 0.23 %
thickness shift, oxide Si 2p: +0.0023 nm
L of O 1s line in oxide = 2.64 nm
thickness shift, O 1s as film line: +0.28 nm
acceptance half-angle 10 degrees: +0.022 nm
uncounted interface of 0.2 nm: +0.11 nm
thickness spread sigma 0.3 nm: -0.016 nm
islands, half area at 4.28 nm: inferred 1.41 nm
ELASTIC SCATTERING (isotropic model, inelastic length = L)
rough transport length = 20 nm
0 degrees: inferred d = 2.39 nm, effective L = 3.14 nm
35 degrees: inferred d = 2.38 nm, effective L = 3.15 nm
60 degrees: inferred d = 2.34 nm, effective L = 3.21 nm
75 degrees: inferred d = 2.19 nm, effective L = 3.43 nm
ALL CHECKS PASSED
```
